\section*{Threading Dislocation Density and Film Thickness under Pair Annihilation}

\section{From growth to a rate law}

Q: A threading dislocation is a line frozen into a crystal. You want to treat a population of them like reacting particles. What moves, and what plays the part of time?

A: Look at the point where the line meets the growth surface. If the line is tilted from the film normal, that point shifts sideways as material is added. Let $h$ be the thickness grown since some chosen moment, and let $s$ be the tangent of the tilt. A further thickness $dh$ moves the point by $s\,dh$. Thickness therefore acts as time and $s$ as speed, although the line already buried need not move at all.

For two parallel lines with opposite Burgers vectors, $+\mathbf b$ and $-\mathbf b$, the force along the line joining them is attractive. With edge character, however, the component in the glide plane is repulsive for some relative positions, and the pair can settle as a dipole instead of joining. For lines tilted in different directions the force also depends on the tilts and can be repulsive for some of them; the model ignores this. If the surface points of an opposite pair come close enough, the two lines join, and neither continues into the material grown afterwards. I represent this by a capture radius $r$: an opposite pair annihilates when its separation falls to $r$. Let $\rho(h)$ be the number of lines per area crossing the surface, with $\rho(0)=\rho_0$.

Q: So each line has some chance of meeting a partner. Why is the loss not simply proportional to $\rho$?

A: Because the partners are themselves the lines being lost. Let me count encounters under stated assumptions. All lines have the same $s$. Their azimuths are random and independent of the sign of $\mathbf b$. The two signs are equally numerous, like lines pass each other, and positions are uncorrelated before an encounter. No new lines are created, and none is lost in any other way.

Take one line and view the others relative to it. If the relative lateral slope is $u$, the line sweeps a strip of width $2r$ (a distance $r$ on either side) and length $u\,dh$. It meets on average $2r\langle u\rangle\rho\,dh$ others. Multiplying by the $\rho$ lines per area counts each pair twice, so
\begin{equation}
\text{encounters per area}=\tfrac12\,\rho^2\,2r\langle u\rangle\,dh
=r\langle u\rangle\rho^2\,dh .
\end{equation}
Half of these encounters are between opposite signs, and each such encounter removes two lines. The factors $\tfrac12$ and $2$ cancel:
\begin{equation}
\frac{d\rho}{dh}=-K\rho^2,\qquad K=r\langle u\rangle .
\label{rate}
\end{equation}
Since $r$ is a length and $u$ is a pure number, $K$ is a length.

Q: You have hidden the geometry in $\langle u\rangle$. Two lines leaning the same way never meet.

A: They are included, with $u=0$. For an angle $\theta$ between the two azimuths,
\begin{equation}
u=s\sqrt{(\cos\theta-1)^2+\sin^2\theta}
=s\sqrt{2-2\cos\theta}=2s\left|\sin\frac{\theta}{2}\right| .
\end{equation}
With random azimuths, every $\theta$ between $0$ and $2\pi$ is equally likely, and the sine is not negative on that interval. Hence
\begin{equation}
\langle u\rangle=\frac{1}{2\pi}\int_0^{2\pi}2s\sin\frac{\theta}{2}\,d\theta
=\frac{s}{\pi}\left[-2\cos\frac{\theta}{2}\right]_0^{2\pi}
=\frac{4s}{\pi},
\qquad K=\frac{4rs}{\pi}.
\label{K}
\end{equation}

Q: Will $K$ stay constant? The lines that meet partners most often should disappear first and leave a slower population.

A: That would happen if the slopes differed. Here all lines have the same $s$, and no azimuth is preferred, so at this level of description every line has the same chance of loss. The azimuths remain random and $K$ remains constant. With a spread of slopes, the lines with smaller $s$, which lie closer to the film normal and drift less, would meet fewer partners and survive longer. Then $K$ would change with thickness.

\section{What happens to the initial density}

Q: Grant the rate law. A film that starts with ten times more dislocations should still end with more of them.

A: It does have more at every finite thickness. The question is how much more. Divide the rate law by $-\rho^2$ and use $d(1/\rho)=-d\rho/\rho^2$:
\begin{equation}
\frac{d}{dh}\left(\frac1\rho\right)=K
\quad\Longrightarrow\quad
\frac1\rho=\frac1{\rho_0}+Kh
\quad\Longrightarrow\quad
\rho=\frac{\rho_0}{1+K\rho_0h}.
\label{solution}
\end{equation}
For two films $a$ and $b$ with the same $K$,
\begin{equation}
\frac1{\rho_a}-\frac1{\rho_b}=\frac1{\rho_{0a}}-\frac1{\rho_{0b}}
\end{equation}
at every thickness. This difference never shrinks. It becomes unimportant because the common term $Kh$ grows without limit. When $K\rho_0h\gg1$,
\begin{equation}
\rho\simeq\frac1{Kh},
\label{asymptote}
\end{equation}
and $\rho_0$ has dropped out.

Q: How thick is thick enough? An asymptote can be far away.

A: Put $x=K\rho_0h$. Then
\begin{equation}
\rho Kh=\frac{x}{1+x},\qquad
1-\rho Kh=\frac1{1+x}.
\end{equation}
The second expression is the shortfall of $\rho$ relative to $1/(Kh)$. The slope on a double logarithmic plot follows from $\ln\rho=\ln\rho_0-\ln(1+x)$ and $d/d\ln h=x\,d/dx$:
\begin{equation}
\frac{d\ln\rho}{d\ln h}=-\frac{x}{1+x}.
\end{equation}
The crossover is at $x=1$, that is, at $h=1/(K\rho_0)$. There the density has halved and the slope is $-\tfrac12$. For $x\ll1$ the film still has nearly its initial density. A dirtier start reaches the common curve sooner, because its lines meet sooner.

Q: Is this forgetting special to a quadratic law?

A: The forgetting is not, but the inverse thickness is. If lines were lost singly, $d\rho/dh=-\kappa\rho$ would give $\rho=\rho_0e^{-\kappa h}$, and the ratio of two initial densities would be preserved. For $d\rho/dh=-C\rho^n$ with $n>1$, use $d(\rho^{1-n})=(1-n)\rho^{-n}d\rho$. Then
\begin{equation}
\rho^{1-n}=\rho_0^{1-n}+(n-1)Ch,
\end{equation}
which tends to $\rho\simeq[(n-1)Ch]^{-1/(n-1)}$. The initial value is forgotten for every $n>1$, and the power is $-1$ for $n=2$.

\section{Numbers for a film}

Q: Show me a case in which the forgetting can be seen.

A: Take $r=50$ nm and $s=0.7$, round model values. Equation~\eqref{K} gives
\begin{equation}
K=\frac{4(50\ \mathrm{nm})(0.7)}{\pi}=44.6\ \mathrm{nm}.
\end{equation}
Let one film start at $10^9$ cm$^{-2}$, which is $10^{-5}$ nm$^{-2}$. At $h=10\ \mu$m, or $10^4$ nm,
\begin{equation}
x=(44.6)(10^{-5})(10^4)=4.46,\qquad
\rho=\frac{10^9}{1+4.46}=1.83\times10^8\ \mathrm{cm^{-2}} .
\end{equation}
A second film starting at $10^{10}$ cm$^{-2}$ has $x=44.6$ and $\rho=2.19\times10^8$ cm$^{-2}$. An initial ratio of ten has become a ratio of 1.2. The common asymptote is $2.24\times10^8$ cm$^{-2}$; the first film lies 18\% below it and the second 2\% below it. Their crossover thicknesses are 2.2 and 0.22 $\mu$m.

Q: Then one can reach any density by growing long enough.

A: In the model, yes, but at a poor rate of return. Once the film is on the common curve, each further factor of ten in density costs a factor of ten in thickness. Setting $1/(Kh)=10^6$ cm$^{-2}$ gives $h=2.2$ mm.

\section{Are the encounters really uncorrelated?}

Q: Your strip argument assumes that every line always meets a fresh random sample. Annihilation itself changes who is near whom. Why should I trust the square of the average density?

A: It is a mean-field assumption, and it can fail. Consider lines in a single row, with every $+\mathbf b$ line tilted to the right and every $-\mathbf b$ line to the left. Let contact mean zero separation. A given right-moving line can be removed only by a left-moving line initially to its right. It meets that line only after all lines between them have annihilated among themselves.

Count outwards from the chosen line, adding $+1$ for each right-mover and $-1$ for each left-mover. The chosen line finds its partner when the sum $S$ first reaches $-1$. By thickness $h$ it can have met lines initially within a distance $2sh$. With $\lambda$ lines per length, this is about $m=2sh\lambda$ steps of a random walk. Its survival probability is the probability that $S$ has stayed at or above zero.

Now reflect each path after its first visit to $-1$. A path that has visited $-1$ and ends above $-1$ has a mirror image ending below $-1$, with equal probability. Therefore
\begin{align}
P_{\rm survive}
&=1-P(S_m\le-1)-P(S_m<-1)\nonumber\\
&=P(S_m\ge0)-P(S_m>1)
=P(S_m=0\text{ or }1).
\end{align}
The second line uses the symmetry $P(S_m<-1)=P(S_m>1)$. Only one of the values 0 and 1 has the parity of $m$. For large $m$ the distribution is Gaussian with variance $m$, and allowed values are two apart, so
\begin{equation}
P_{\rm survive}\simeq\frac{2}{\sqrt{2\pi m}}
=\sqrt{\frac{2}{\pi m}}\propto h^{-1/2}.
\end{equation}
Pairwise annihilation alone thus does not guarantee the inverse law. Matching the partners in a random row of 400\,000 lines gave an exponent of $-0.48$ between pair separations of 30 and 3000 mean spacings.

Q: That is damaging. What rescues the film with random azimuths?

A: Lines coming from many directions mix, so a line is not confined to the same row of competitors. Mixing is still a physical argument and not a proof, so the assumption was tested by following individual lines. The simulation used 20\,000 straight lines in a periodic square, with equal signs and random azimuths, and removed opposite pairs on contact at $r$. It contained no rate equation.

Starting at $10^8$ cm$^{-2}$ with the same $r$ and $s$, the density was followed to the thickness where \eqref{solution} predicts one tenth of the initial value. The simulation gave 0.098. The value of $K$ inferred from the end points was 45.8 nm, against 44.6 nm from \eqref{K}. Over the whole fall the density stayed within 2.8\% of the formula. This is a single run with about 2000 survivors, so a difference of a few percent in $K$ is within its scatter. The square was 141 $\mu$m wide and by the end each line had drifted about as far, so the exact balance of signs in the box suppresses chance imbalance on the largest scales. The run supports the rate law for a dilute population over that range; it does not prove the limit of infinite thickness.

Q: What does dilute mean here?

A: The capture radius must be small compared with the initial spacing, so $r\sqrt{\rho_0}\ll1$. One reason is overlap: if $r$ is comparable with the spacing, many pairs are in contact at the start. Another is chance imbalance of sign. A region of width $sh$ initially contains about $\rho_0(sh)^2$ lines, so its random excess of one sign is about $\sqrt{\rho_0}\,sh$. As a density this is
\begin{equation}
\delta\sim\frac{\sqrt{\rho_0}\,sh}{(sh)^2}
=\frac{\sqrt{\rho_0}}{sh},
\qquad
\frac{\delta}{1/(Kh)}\sim\frac{4}{\pi}\,r\sqrt{\rho_0}.
\end{equation}
The excess also falls as $1/h$, so its relative size need not fade with thickness. It can leave a memory of $\rho_0$ in the prefactor. Independence of the initial value is therefore a statement of the mean-field model, good when $r\sqrt{\rho_0}$ is small.

Q: Your densest film has $r\sqrt{\rho_0}=0.5$. That is not small.

A: It is not, and I would not claim percent accuracy there. Single simulations to 10 $\mu$m, again with 20\,000 initial lines, gave $1.81\times10^8$ cm$^{-2}$ for the film starting at $10^9$ cm$^{-2}$, 1\% below the formula. For the film starting at $10^{10}$ cm$^{-2}$ they gave $2.33\times10^8$ cm$^{-2}$, 6\% above it. The latter run had about 470 survivors, for which a simple counting estimate of the scatter, $1/\sqrt{470}$, is about 5\%. One run cannot separate chance from a systematic effect, but runs with other random starts also average about 5\% above the formula, so the excess is largely systematic.

\section{When one sign is in excess}

Q: Suppose the imbalance is real and extends over the whole film. The surplus lines have no partners.

A: Then the inverse law has an end. Let $\rho_+$ and $\rho_-$ be the two densities, with $\rho=\rho_++\rho_-$ and $D=\rho_+-\rho_->0$. Opposite encounters occur at the rate $2r\langle u\rangle\rho_+\rho_-$ per area and thickness. Each removes one line of each sign, two in all, so $D$ is conserved. Since $4\rho_+\rho_-=\rho^2-D^2$,
\begin{equation}
\frac{d\rho}{dh}=-4r\langle u\rangle\rho_+\rho_-
=-K(\rho^2-D^2).
\end{equation}
To integrate, note that
\begin{equation}
\frac{d}{dh}\ln\frac{\rho-D}{\rho+D}
=\left(\frac1{\rho-D}-\frac1{\rho+D}\right)\frac{d\rho}{dh}
=\frac{2D}{\rho^2-D^2}\frac{d\rho}{dh}=-2KD .
\end{equation}
With $E=e^{-2KDh}$ this gives
\begin{equation}
\frac{\rho-D}{\rho+D}=\frac{\rho_0-D}{\rho_0+D}\,E .
\end{equation}
Solving for $\rho$ and collecting the terms in $\rho_0$ and $D$,
\begin{equation}
\rho=D\,\frac{\rho_0(1+E)+D(1-E)}{\rho_0(1-E)+D(1+E)}
=D\,\frac{\rho_0+DT}{D+\rho_0T},
\end{equation}
where the last step divides by $1+E$ and uses $T=(1-E)/(1+E)=\tanh(KDh)$.

For $KDh\ll1$, $T\simeq KDh$. The numerator is then close to $\rho_0$, because $D\le\rho_0$, and \eqref{solution} returns. For $KDh\gg1$, $T\to1$ and $\rho\to D$. The film forgets its initial total but keeps its initial excess.

Q: Would a one-percent excess matter in your example?

A: For $\rho_0=10^9$ and $D=10^7$ cm$^{-2}$, the change comes near $1/(KD)=224\ \mu$m. At 10 $\mu$m the excess raises the density by about 0.1\%. At 100 $\mu$m it gives $2.34\times10^7$ instead of $2.19\times10^7$ cm$^{-2}$. At 1 mm the density has settled at $1.0\times10^7$ cm$^{-2}$, while the balanced formula would give $2.2\times10^6$ cm$^{-2}$.

\section{Beside a real film}

Q: A cubic crystal has more than two Burgers vectors. Most encounters should not be between exact opposites.

A: For a (001) film with a face-centred cubic lattice, consider the eight inclined vectors $(\pm1,0,\pm1)$ and $(0,\pm1,\pm1)$, in units of half the lattice parameter. Suppose they are equally populated, with the same $r$ and random azimuths. For a line with $(1,0,1)$, one of the eight possible partners is its opposite. Two more, $(0,1,-1)$ and $(0,-1,-1)$, give sums of squared length 2. Since line energy scales roughly as the squared Burgers vector, replacing two lines of total $2+2$ by one of 2 is favourable. I assume that these pairs fuse.

An average encounter then removes
\begin{equation}
\frac18(2)+\frac28(1)=\frac12
\end{equation}
lines, where the two-sign model removes one. Thus $K$ halves to 22.3 nm, and $1/(Kh)$ at 10 $\mu$m doubles to $4.5\times10^8$ cm$^{-2}$. Fusion also creates the four in-plane vectors $(\pm1,\pm1,0)$. By the same count, encounters among these, and between them and the inclined ones, again remove half a line on average. Thus $K$ keeps this value as long as fused lines have the same slope and random azimuths.

Q: Which real material is this meant to resemble, and how closely?

A: The parameters are in the rough regime of relaxed GaAs films on silicon. There, threading densities of order $10^8$ to $10^9$ cm$^{-2}$ at a few micrometres are a fair rough guide for films without special filtering layers. The model gives $4.3\times10^8$ to $7.0\times10^8$ cm$^{-2}$ at 3 $\mu$m for the initial densities used here. The slope is reasonable for a line on an inclined $\{111\}$ plane: the steepest direction, along $(1,1,-2)$, has lateral slope $\sqrt2/2=0.71$. This is the smallest value on such a plane; lines in its other directions have larger $s$ and hence larger $K$. The radius is an effective parameter chosen for the example, so agreement in order of magnitude does not confirm the mechanism. Real films break the two-vector assumption; the estimate above halves $K$, and so doubles the asymptotic density, if fused lines keep the same slope and random azimuths. They also have a few crystallographic azimuths instead of random ones; the size of that effect was not computed. It need not be a mere change of $K$. In the single-row case the power itself changes, and the cause is the lack of mixing, not the link between tilt and sign: a row with tilt independent of sign splits into two independent rows of the kind treated above. With few azimuths mixing is weaker, so the inverse law itself cannot be taken for granted.

Q: And can one grow the thick films in your example?

A: Cooling is a serious obstacle. GaAs contracts more than silicon, so the film is left in tension, which can open cracks. Take a rough difference in thermal expansion of $3\times10^{-6}$ K$^{-1}$ and cooling by 600 K. The strain is $\varepsilon=1.8\times10^{-3}$. With biaxial modulus $M=120$ GPa, the stress in each in-plane direction is $M\varepsilon$, and the elastic energy per volume is
\begin{equation}
\tfrac12(M\varepsilon)\varepsilon+\tfrac12(M\varepsilon)\varepsilon
=M\varepsilon^2=3.9\times10^5\ \mathrm{J\,m^{-3}} .
\end{equation}
Per unit length, a crack through the film costs $\Gamma h$, with $\Gamma$ roughly 2 J m$^{-2}$. Suppose it relieves this energy in a strip $4h$ wide. The balance $\Gamma h=4h^2M\varepsilon^2$ gives
\begin{equation}
h=\frac{\Gamma}{4M\varepsilon^2}\approx1\ \mu\mathrm m .
\end{equation}
The strip width is a guess, and a crack relieves mainly one stress component, so this is an order of magnitude. The standard result for a crack channelling through a film on an elastically similar substrate corresponds to a strip about $2h$ wide, which gives $\Gamma/(2M\varepsilon^2)\approx2.6\ \mu$m for the same inputs. Cracking thus becomes energetically possible at a thickness of one to a few micrometres; a film without a starting flaw may survive beyond it. For these inputs, the 10 $\mu$m film is already at risk, and the millimetre film needed for $10^6$ cm$^{-2}$ lies far outside the range. The densities at other thicknesses are in the numerical output.

\section*{Computed results}
\begin{verbatim}
annihilation radius r = 50 nm, lateral slope s = 0.70
mean relative slope = 0.8913
annihilation constant K = 44.56 nm
rho0 = 1e+09 cm^-2: crossover thickness 1/(K rho0) = 2.244 um
rho0 = 3e+09 cm^-2: crossover thickness 1/(K rho0) = 0.748 um
rho0 = 1e+10 cm^-2: crossover thickness 1/(K rho0) = 0.224 um
density in cm^-2 for the three rho0 in rising order, then 1/(K h):
  h =   1 um: 6.917e+08  1.284e+09  1.833e+09  | 2.244e+09
  h =   3 um: 4.279e+08  5.987e+08  6.959e+08  | 7.480e+08
  h =  10 um: 1.833e+08  2.088e+08  2.195e+08  | 2.244e+08
  h =  30 um: 6.959e+07  7.298e+07  7.424e+07  | 7.480e+07
  h = 100 um: 2.195e+07  2.227e+07  2.239e+07  | 2.244e+07
at 10 um, rho0 = 1e+09 cm^-2: K rho0 h = 4.46, shortfall = 18.3 %, log slope = -0.817
at 10 um, rho0 = 3e+09 cm^-2: K rho0 h = 13.37, shortfall = 7.0 %, log slope = -0.930
at 10 um, rho0 = 1e+10 cm^-2: K rho0 h = 44.56, shortfall = 2.2 %, log slope = -0.978
thickness for 1e6 cm^-2 from 1/(K h) = 2.24 mm
dilute simulation: rho0 = 1e+08 cm^-2, r sqrt(rho0) = 0.050
  final thickness = 202 um, density ratio = 0.0976 (formula 0.1 by choice of h)
  K from simulation = 45.78 nm, largest density deviation = 2.8 %
one row, two opposite tilts: density exponent = -0.484
simulated film, rho0 = 1e+09 cm^-2, r sqrt(rho0) = 0.158
  at 10 um: 1.813e+08 cm^-2, formula 1.833e+08 cm^-2, change -1.1 %
simulated film, rho0 = 1e+10 cm^-2, r sqrt(rho0) = 0.500
  at 10 um: 2.330e+08 cm^-2, formula 2.195e+08 cm^-2, change +6.2 %
Burgers vectors: 8; of 64 ordered pairs 8 annihilate and 16 fuse
  mean lines removed per encounter = 0.500, K = 22.28 nm
  1/(K h) at 10 um with this K = 4.488e+08 cm^-2
sign excess D = 1e+07 cm^-2: inverse law ends near 1/(K D) = 224 um
  h = 10 um, rho0 = 1e9 cm^-2: with excess 1.835e+08, without 1.833e+08 cm^-2
  h = 100 um, rho0 = 1e9 cm^-2: with excess 2.345e+07, without 2.195e+07 cm^-2
  h = 1000 um, rho0 = 1e9 cm^-2: with excess 1.000e+07, without 2.239e+06 cm^-2
rough cooling inputs: expansion gap 3e-06 1/K, cooling 600 K
  biaxial modulus 120 GPa, fracture energy 2 J/m^2, strip 4 h
  thermal strain = 1.80e-03, elastic energy = 3.89e+05 J/m^3
  cracking thickness, order of magnitude = 1.3 um
\end{verbatim}
